**Raman rates, vibrational pumping and instability in a plasmonic nanocavity**

The program tests the optomechanical model in which a plasmon of decay rate $\kappa$, driven at detuning $\Delta$, couples with strength $g_0$ to a vibration of frequency $\omega_m$ and decay rate $\Gamma_m$. It asserts that the formula for $g_0$ agrees with diagonalization of the complete induced-dipole energy. It compares the vibrational population and total inelastic emission with the steady state of the nonlinear master equation, within 2%. Integrated spectra of the linearized equations test the separate Stokes and anti-Stokes rates within 3%, and the quadratic anti-Stokes coefficient, with both signs, within 4%. Eigenvalues test the oscillatory threshold for weak and strong vibrational damping, and the static instability for red detuning. For the model parameters, the output shows thermal and pumped anti-Stokes contributions becoming equal near 0.58 mW. The instability threshold lies near 231 mW, at a peak local field of about $1.8\times10^{10}$ V/m.

## Program and output

```python
"""Molecular optomechanics of surface-enhanced Raman scattering.

Result under test: a plasmon mode a and a vibration b couple through
    H_int = -hbar g0 a^dag a (b + b^dag),  g0 = w_c alpha' Q_zpf/(2 eps0 V).
A laser detuned by D = w_L - w_c with n_c intracavity quanta gives
    Stokes rate per (n_b+1):   g0^2 n_c kappa/((D-w_m)^2 + kappa^2/4)
    anti-Stokes rate per n_b:  g0^2 n_c kappa/((D+w_m)^2 + kappa^2/4)
a pumped population linear in power, an anti-Stokes signal with a quadratic
term, and an instability when Stokes minus anti-Stokes rate = vibrational loss.

Symbols: kappa, gamma = energy decay rates of plasmon and vibration;
kappa_ex = coupling rate to the input channel; G2 = g0^2 n_c.
All frequencies and rates are handled as hbar*rate in meV unless named _SI.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq
from scipy.constants import hbar, epsilon_0, e, k, atomic_mass, pi

MEV = 1e-3 * e


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


def unit_rates(D, w, kappa):
    """Stokes and anti-Stokes rates divided by G2."""
    return (kappa / ((D - w)**2 + kappa**2 / 4),
            kappa / ((D + w)**2 + kappa**2 / 4))


def population(G2, D, w, kappa, gamma, nth):
    s, a = unit_rates(D, w, kappa)
    return (gamma * nth + G2 * s) / (gamma + G2 * (a - s))


def weak_threshold(D, w, kappa, gamma):
    return (gamma * ((D - w)**2 + kappa**2 / 4)
            * ((D + w)**2 + kappa**2 / 4) / (4 * kappa * D * w))


def full_threshold(D, w, kappa, gamma):
    C = D**2 + kappa**2 / 4
    M = w**2 + gamma**2 / 4
    tot = kappa + gamma
    return (kappa * gamma * ((C - M)**2 / tot**2
            + (kappa * M + gamma * C) / tot) / (4 * D * w))


def drift(G2, D, w, kappa, gamma):
    """Linearized equations for (da, da^dag, b, b^dag)."""
    g = 1j * np.sqrt(G2)
    return np.array([[1j*D - kappa/2, 0, g, g],
                     [0, -1j*D - kappa/2, -g, -g],
                     [g, g, -1j*w - gamma/2, 0],
                     [-g, -g, 0, 1j*w - gamma/2]])


def growth(G2, D, w, kappa, gamma):
    return np.linalg.eigvals(drift(G2, D, w, kappa, gamma)).real.max()


def spectral_results(G2, D, w, kappa, gamma, nth):
    """Population, Stokes and anti-Stokes emission from integrated spectra."""
    step = gamma / 20
    offset = np.arange(-0.4 * w, 0.4 * w, step)
    weights = np.array([0, kappa, gamma * nth, gamma * (nth + 1)])
    M = drift(G2, D, w, kappa, gamma)

    def integrate(center, row):
        nu = center + offset
        T = np.linalg.inv(-1j * nu[:, None, None] * np.eye(4) - M)
        return np.sum(np.abs(T[:, row, :])**2 @ weights) * step / (2 * pi)

    return (integrate(w, 2), kappa * integrate(-w, 0),
            kappa * integrate(w, 0))


# ---------------- model parameters ----------------
w_c, w_L, kappa, kappa_ex = 1900.0, 2000.0, 200.0, 20.0
w_m, gamma, T_K = 150.0, 0.5, 300.0
V_nm3, deriv_A2 = 100.0, 20.0
D = w_L - w_c
V = V_nm3 * 1e-27
alpha_prime = 4 * pi * epsilon_0 * deriv_A2 * 1e-20 / np.sqrt(atomic_mass)
Q_zpf = np.sqrt(hbar / (2 * w_m * MEV / hbar))
E0 = np.sqrt(w_c * MEV / (2 * epsilon_0 * V))
g0 = w_c * alpha_prime * Q_zpf / (2 * epsilon_0 * V)
nth = 1 / np.expm1(w_m * MEV / (k * T_K))

# ---- coupling: diagonalize the complete induced-dipole energy ----
nf = 40
lower = np.diag(np.sqrt(np.arange(1, nf)), 1)
field = 1j * E0 * (lower - lower.T)
field_sq = (field @ field).real


def plasmon_gap(Q):
    H = (np.diag(w_c * (np.arange(nf) + 0.5))
         - 0.5 * alpha_prime * Q * field_sq / MEV)
    levels = np.linalg.eigvalsh(H)
    return levels[1] - levels[0]


g0_diag = -(plasmon_gap(Q_zpf) - plasmon_gap(-Q_zpf)) / 2
assert close(g0_diag, g0, 1e-4)


# ---- full nonlinear master equation, in units of the plasmon decay ----
def master_equation(D, w, kappa, gamma, g, nth, nc, na=5, nb=11):
    a = sp.kron(sp.diags(np.sqrt(np.arange(1, na)), 1), sp.eye(nb)).tocsr()
    b = sp.kron(sp.eye(na), sp.diags(np.sqrt(np.arange(1, nb)), 1)).tocsr()
    ad, bd = a.T.tocsr(), b.T.tocsr()
    drive = np.sqrt(nc * (D**2 + kappa**2 / 4))
    H = (-D * ad @ a + w * bd @ b - g * ad @ a @ (b + bd)
         + 1j * drive * (ad - a))
    n = na * nb
    one = sp.eye(n)
    L = -1j * (sp.kron(H, one) - sp.kron(one, H.T))
    for rate, c in ((kappa, a), (gamma * (nth + 1), b), (gamma * nth, bd)):
        cc = c.T @ c
        L = L + rate * (sp.kron(c, c)
                        - 0.5 * sp.kron(cc, one) - 0.5 * sp.kron(one, cc.T))
    L = L.tolil()
    L[0, :] = np.eye(n).reshape(1, -1)
    rhs = np.zeros(n * n, complex)
    rhs[0] = 1
    rho = spsolve(L.tocsc(), rhs).reshape(n, n)

    def mean(op):
        return np.trace(op @ rho)

    return (mean(bd @ b).real,
            kappa * (mean(ad @ a).real - abs(mean(a))**2), mean(ad @ a).real)


mp = dict(D=0.5, w=0.75, kappa=1.0, gamma=5e-4, nth=0.1)
g_test, nc_test = 0.03, 0.05
n_me, emission_me, nc_me = master_equation(g=g_test, nc=nc_test, **mp)
G2_test = g_test**2 * nc_test
n_rate = population(G2_test, **mp)
sR, aR = unit_rates(mp["D"], mp["w"], mp["kappa"])
emission_rate = G2_test * (sR * (n_rate + 1) + aR * n_rate)
assert close(nc_me, nc_test, 0.02)
assert close(n_me, n_rate, 0.02)
assert close(emission_me, emission_rate, 0.02)

# ---- input channel: photon flux must balance ----
C = D**2 + kappa**2 / 4


def quanta(P):
    flux = P / (w_L * MEV) * hbar / MEV
    return kappa_ex * flux / C


flux = 1e-3 / (w_L * MEV) * hbar / MEV
amp = np.sqrt(kappa_ex * flux) / (kappa / 2 - 1j * D)
reflected = abs(np.sqrt(flux) - np.sqrt(kappa_ex) * amp)**2
assert close(reflected + (kappa - kappa_ex) * quanta(1e-3), flux, 1e-10)

# ---- sidebands and population from spectra, blue and red detuning ----
G2_th = weak_threshold(D, w_m, kappa, gamma)
for det, G2 in ((D, 0.3 * G2_th), (-D, 3 * G2_th)):
    nb_s, RS_s, RA_s = spectral_results(G2, det, w_m, kappa, gamma, nth)
    s, a = unit_rates(det, w_m, kappa)
    nb_f = population(G2, det, w_m, kappa, gamma, nth)
    assert close(nb_s, nb_f, 0.03)
    assert close(RS_s, G2 * s * (nb_f + 1), 0.03)
    assert close(RA_s, G2 * a * nb_f, 0.03)
    if det > 0:
        spec_blue = (nb_s, nb_f)

# ---- quadratic anti-Stokes coefficient, positive and negative ----
hot = 0.5
quad_pairs = []
for det in (D, -D):
    x1, x2 = 0.002 * G2_th, 0.006 * G2_th
    r1 = spectral_results(x1, det, w_m, kappa, gamma, hot)[2] / x1
    r2 = spectral_results(x2, det, w_m, kappa, gamma, hot)[2] / x2
    s, a = unit_rates(det, w_m, kappa)
    formula = a * (s * (1 + hot) - a * hot) / gamma
    measured = (r2 - r1) / (x2 - x1)
    assert close(measured, formula, 0.04)
    quad_pairs.append((measured, formula))
assert quad_pairs[0][0] > 0 > quad_pairs[1][0]

# ---- instability from eigenvalues, weak and strong vibrational damping ----
for gam in (gamma, kappa / 2):
    exact = full_threshold(D, w_m, kappa, gam)
    root = brentq(lambda x: growth(x, D, w_m, kappa, gam),
                  0.1 * exact, 4 * exact, xtol=1e-10, rtol=1e-12)
    assert close(root, exact, 1e-6)
    if gam == gamma:
        G2_root = root
assert close(G2_root, G2_th, 0.02)
G2_static = C * (w_m**2 + gamma**2 / 4) / (4 * w_m * D)
assert growth(0.98 * G2_static, -D, w_m, kappa, gamma) < 0
assert growth(1.02 * G2_static, -D, w_m, kappa, gamma) > 0

# ---------------- worked example ----------------
s, a = unit_rates(D, w_m, kappa)
nc_th = G2_th / g0**2
P_th = nc_th / quanta(1.0)
G2_cross = nth * gamma / (s * (1 + nth) - a * nth)
P_cross = G2_cross / (g0**2 * quanta(1.0))
to_SI = MEV / hbar


def anti_stokes(P):
    G2 = g0**2 * quanta(P)
    return G2 * a * population(G2, D, w_m, kappa, gamma, nth) * to_SI


print(f"Plasmon, laser energy: {w_c:.0f}, {w_L:.0f} meV")
print(f"Detuning hbar*D: {D:.0f} meV")
print(f"hbar*kappa, hbar*kappa_ex: {kappa:.0f}, {kappa_ex:.0f} meV")
print(f"Vibration hbar*w_m, hbar*gamma: {w_m:.0f}, {gamma:.1f} meV")
print(f"Mode volume: {V_nm3:.0f} nm^3; temperature: {T_K:.0f} K")
print(f"Polarizability-volume derivative: {deriv_A2:.0f} A^2 amu^-1/2")
print(f"alpha' in SI: {alpha_prime:.4e} C m V^-1 kg^-1/2")
print(f"Q_zpf: {Q_zpf:.4e} m kg^1/2")
print(f"Field scale E0: {E0:.4e} V/m")
print(f"hbar*g0, formula: {g0:.5f} meV")
print(f"hbar*g0, diagonalization: {g0_diag:.5f} meV")
print(f"g0: {g0*to_SI:.4e} s^-1")
print(f"Thermal occupation: {nth:.4e}")
print(f"Stokes rate per plasmon quantum: {g0**2*s*to_SI:.4e} s^-1")
print(f"Anti-Stokes rate per plasmon quantum: {g0**2*a*to_SI:.4e} s^-1")
print(f"Vibrational loss rate gamma: {gamma*to_SI:.4e} s^-1")
print(f"Ratio Stokes/anti-Stokes coefficients: {s/a:.3f}")
print(f"Boltzmann factor: {nth/(1+nth):.4e}")
print("P(mW)  n_c  n_b  R_S(s^-1)  R_aS(s^-1)  slope of ln R_aS")
for P in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    assert P < P_th
    G2 = g0**2 * quanta(P)
    nb = population(G2, D, w_m, kappa, gamma, nth)
    h = 1e-4
    slope = np.log(anti_stokes(P*np.exp(h))
                   / anti_stokes(P*np.exp(-h))) / (2*h)
    print(f"{P*1e3:g}  {quanta(P):.4g}  {nb:.4e}  "
          f"{G2*s*(nb+1)*to_SI:.4e}  {anti_stokes(P):.4e}  {slope:.3f}")
print(f"Crossover power: {P_cross*1e3:.4f} mW")
print(f"Plasmon quanta at crossover: {quanta(P_cross):.4f}")
print(f"Peak local field at crossover: "
      f"{2*E0*np.sqrt(quanta(P_cross)):.3e} V/m")
print(f"Threshold plasmon quanta: {nc_th:.2f}")
print(f"Threshold power: {P_th*1e3:.2f} mW")
print(f"Threshold hbar*G, weak damping: {np.sqrt(G2_th):.4f} meV")
print(f"Threshold hbar*G, eigenvalues: {np.sqrt(G2_root):.4f} meV")
print(f"Threshold n_c change, full/weak - 1: {100*(G2_root/G2_th-1):.3f} %")
print(f"Peak local field at threshold: {2*E0*np.sqrt(nc_th):.3e} V/m")
print(f"Static detuning shift at threshold: {2*G2_th/w_m:.4f} meV")
print(f"Rate-formula population limit (D=-100 meV): {a/(s-a):.4f}")
print(f"Red static instability hbar*G: {np.sqrt(G2_static):.2f} meV")
print(f"Master equation n_b, rate formula: {n_me:.5f}, {n_rate:.5f}")
print(f"Master emission/kappa, formula: {emission_me:.4e}, "
      f"{emission_rate:.4e}")
print(f"Spectrum n_b at 0.3 threshold, formula: {spec_blue[0]:.5f}, "
      f"{spec_blue[1]:.5f}")
for name, pair in zip(("blue", "red"), quad_pairs):
    print(f"Quadratic coefficient {name}, n_th={hot}: spectrum "
          f"{pair[0]:.4e}, formula {pair[1]:.4e} meV^-3")
print("PASS")
```

It prints:

```
Plasmon, laser energy: 1900, 2000 meV
Detuning hbar*D: 100 meV
hbar*kappa, hbar*kappa_ex: 200, 20 meV
Vibration hbar*w_m, hbar*gamma: 150, 0.5 meV
Mode volume: 100 nm^3; temperature: 300 K
Polarizability-volume derivative: 20 A^2 amu^-1/2
alpha' in SI: 5.4609e-16 C m V^-1 kg^-1/2
Q_zpf: 4.8102e-25 m kg^1/2
Field scale E0: 4.1461e+08 V/m
hbar*g0, formula: 0.28184 meV
hbar*g0, diagonalization: 0.28184 meV
g0: 4.2819e+11 s^-1
Thermal occupation: 3.0299e-03
Stokes rate per plasmon quantum: 1.9309e+09 s^-1
Anti-Stokes rate per plasmon quantum: 3.3291e+08 s^-1
Vibrational loss rate gamma: 7.5963e+11 s^-1
Ratio Stokes/anti-Stokes coefficients: 5.800
Boltzmann factor: 3.0207e-03
P(mW)  n_c  n_b  R_S(s^-1)  R_aS(s^-1)  slope of ln R_aS
0.01  0.02054  3.0822e-03  3.9785e+07  2.1077e+04  1.017
0.1  0.2054  3.5535e-03  3.9803e+08  2.4300e+05  1.147
1  2.054  8.2869e-03  3.9991e+09  5.6669e+06  1.637
10  20.54  5.7737e-02  4.1952e+10  3.9483e+08  1.990
100  205.4  9.2473e-01  7.6339e+11  6.3236e+10  2.755
Crossover power: 0.5788 mW
Plasmon quanta at crossover: 1.1890
Peak local field at crossover: 9.042e+08 V/m
Threshold plasmon quanta: 475.38
Threshold power: 231.43 mW
Threshold hbar*G, weak damping: 6.1450 meV
Threshold hbar*G, eigenvalues: 6.1440 meV
Threshold n_c change, full/weak - 1: -0.031 %
Peak local field at threshold: 1.808e+10 V/m
Static detuning shift at threshold: 0.5035 meV
Rate-formula population limit (D=-100 meV): 0.2083
Red static instability hbar*G: 86.60 meV
Master equation n_b, rate formula: 0.50750, 0.50942
Master emission/kappa, formula: 2.2850e-04, 2.3000e-04
Spectrum n_b at 0.3 threshold, formula: 0.52087, 0.52219
Quadratic coefficient blue, n_th=0.5: spectrum 1.2567e-04, formula 1.2480e-04 meV^-3
Quadratic coefficient red, n_th=0.5: spectrum -1.2228e-04, formula -1.2359e-04 meV^-3
PASS
```
